\section*{Two-Defect Bridges in Percolation Breakdown of an Ultrathin Oxide}

\section{Definitions and conventions}

An oxide layer fills $0<z<d$ between two electrodes and has area $A$. Point defects are scattered in it as a uniform Poisson process of density $\rho$, a number per volume: disjoint regions hold independent numbers of defects, and a region of volume $V$ holds $\rho V$ on average. Each defect carries a sphere of radius $r$. Two rules define conduction.

\begin{itemize}
\item A defect touches an electrode if its centre lies within $r$ of that interface.
\item Two defects are linked if their centres are closer than $2r$, so that their spheres overlap.
\end{itemize}

A two-defect bridge is a linked pair with one member touching each electrode. Its expected number is $N_2$. The thickness is just below four radii, and the small quantity is the gap
\begin{equation}
e=4r-d .
\end{equation}
The lateral size of the layer is taken to be much larger than $r$, and edges are ignored until their effect is estimated below. The claim to be shown is
\begin{equation}
N_2\simeq\frac{2\pi}{3}\,A\,r\,\rho^2 e^3 ,\qquad e\ll r .
\label{eq:claim}
\end{equation}
This is a mean number of pairs, which may exceed one. It is not yet a probability of breakdown.

\section{The simplest case: one defect}

A single defect bridges the layer if $z<r$ and $z>d-r$. For $r\le d\le 2r$ these conditions leave a slab of width $r-(d-r)=2r-d$, so
\begin{equation}
N_1=A\rho\,(2r-d).
\label{eq:one}
\end{equation}
The count vanishes linearly at $d=2r$, because one depth has to fall inside a shrinking window and the lateral position is free. Above $d=2r$ no single defect can bridge, and at least two are needed.

\section{Two defects, with the lower one held fixed}

For $d>2r$ the regions $z<r$ and $z>d-r$ do not overlap. Each bridge therefore has one definite lower member and one definite upper member. Counting a lower defect and then its upper partners counts each bridge once, and no factor $1/2$ appears.

Put the lower defect at depth $z_1=r-u$ with $u\ge0$. Its partner must lie inside the ball of radius $2r$ about it and above the plane $z=d-r$. The top of the ball is at $z_1+2r=3r-u$, so the ball rises above the plane by
\begin{equation}
h=(3r-u)-(d-r)=4r-d-u=e-u .
\end{equation}
The allowed region is a spherical cap of height $h$, and it exists for $u<e$. At a distance $t$ below the top of the ball, the horizontal section has squared radius $(2r)^2-(2r-t)^2=4rt-t^2$. The cap volume is therefore
\begin{equation}
v(h)=\pi\int_0^h(4rt-t^2)\,dt=\pi\left(2rh^2-\frac{h^3}{3}\right)=\frac{\pi h^2(6r-h)}{3}.
\label{eq:cap}
\end{equation}
As a limit, $h=4r$ must give the whole ball: $\pi(16r^2)(2r)/3=32\pi r^3/3=\tfrac{4\pi}{3}(2r)^3$, as it should.

The cap must also lie inside the oxide. Its top is at $3r-u$, which is at most $3r$, so $d\ge3r$ is sufficient. The same condition gives $e\le r$, so that every $u$ between $0$ and $e$ corresponds to a depth $z_1\ge0$.

\section{Two defects, both free}

The lower layer contains $A\rho\,du$ defects between $u$ and $u+du$. Because the process is Poisson, the presence of one defect does not change the density of the others, and each lower defect has $\rho\,v(e-u)$ partners on average. With $h=e-u$,
\begin{align}
N_2&=A\rho^2\int_0^e v(h)\,dh
=\pi A\rho^2\int_0^e\left(2rh^2-\frac{h^3}{3}\right)dh\nonumber\\
&=\pi A\rho^2\left(\frac{2re^3}{3}-\frac{e^4}{12}\right).
\end{align}
Taking out the first term leaves the relative correction $(e^4/12)/(2re^3/3)=e/(8r)$, so
\begin{equation}
N_2=\frac{2\pi}{3}A r\rho^2e^3\left(1-\frac{e}{8r}\right),\qquad 3r\le d\le4r .
\label{eq:full}
\end{equation}
The leading term is Eq.~\eqref{eq:claim}. Within this model, edges aside, Eq.~\eqref{eq:full} has no further terms in its stated range.

The cube has a simple origin. Both depths must fall in windows of order $e$, which gives $e^2$. The lateral offset must be small enough for the nearly vertical pair to stay linked. Its largest square is of order $re$, so the lateral area supplies the third factor of $e$ and the single factor of $r$.

The pair volume per area, $N_2/(A\rho^2)$, was also summed directly from the definition on a grid of $2000\times2000$ depths, without the cap formula. At $d/r=3$, $3.4$, $3.8$ and $3.95$ the sum agrees with Eq.~\eqref{eq:full} to within $3\times10^{-4}$ of its value. Between $e=0.1r$ and $e=0.05r$ the grid gives a growth exponent of 2.991. The small deficit from 3 is the effect of the factor $1-e/(8r)$, which predicts
\[
3+\frac{\ln(0.98750/0.99375)}{\ln2}=2.991 .
\]

\section{Thinner layers: where the formula stops}

Let $F(e)=\pi(2re^3/3-e^4/12)$ be the pair volume per area found above. For $2r\le d<3r$ the gap exceeds $r$, and $F(e)$ then includes lower defects with $u>r$, which would sit below the oxide. Writing $u=r+u'$ turns their contribution into the same integral with gap $e-r$, which is $F(e-r)$. By mirror symmetry, upper defects beyond the other interface contribute the same amount. Both members cannot be outside at once, since that would need $e>2r$. Hence
\begin{equation}
\frac{N_2}{A\rho^2}=F(e)-2F(e-r),\qquad 2r\le d\le3r .
\end{equation}
At $d=3r$ the subtraction vanishes and the two ranges join. At $d=2.6r$, where $e=1.4r$, $F(e)=4.741\,r^4$ and $2F(0.4r)=0.255\,r^4$. The uncorrected formula is then too large by the factor $4.741/(4.741-0.255)=1.057$, and the grid sum gives the same factor.

\section{More defects at their own threshold}

The same reasoning covers a chain of $n$ defects when $d$ is just below $2nr$. Let $e_n=2nr-d\ll r$. The chain must be almost straight and vertical. If a link has vertical length $2r-w$, its lateral area is $\pi[4r^2-(2r-w)^2]\simeq4\pi rw$. Suppose that the number of $n$-defect bridges is
\begin{equation}
N_n\simeq A\rho\,(4\pi r\rho)^{n-1}\frac{e_n^{\,2n-1}}{(2n-1)!}.
\label{eq:chain}
\end{equation}
For $n=1$ this is Eq.~\eqref{eq:one}. Adding a defect adds one link. If that link uses up $w$ of the gap, the rest of the chain has the gap $e_{n+1}-w$, and the count acquires the factor $4\pi r\rho\,w\,dw$. The required integral is
\begin{equation}
\int_0^{e}w\,\frac{(e-w)^{2n-1}}{(2n-1)!}\,dw=\frac{e^{2n+1}}{(2n-1)!\,2n(2n+1)}=\frac{e^{2n+1}}{(2n+1)!},
\end{equation}
which is the form of Eq.~\eqref{eq:chain} for $n+1$. The formula therefore holds for every $n$ to leading order in $e_n/r$. For $n=2$ it gives $A\rho^2\,4\pi r\,e^3/6$, which is Eq.~\eqref{eq:claim} by a second route. Each added defect raises the threshold exponent by two: one power from a new depth and one from a new lateral area.

\section{From a mean number to a probability}

Bridges can share a defect, so they are not strictly independent. To find the variance of their number $N$, consider ordered pairs of bridges. Pairs with no common defect contribute $N_2^2$ to $\langle N^2\rangle$, and each bridge paired with itself contributes $N_2$ in total. Two different bridges with a common lower defect contribute $A\rho^3\int_0^ev^2dh$, and those with a common upper defect contribute the same. Therefore
\begin{equation}
\mathrm{Var}\,N=N_2+2A\rho^3\int_0^e v(h)^2\,dh .
\label{eq:var}
\end{equation}
When the second term is far below both $N_2$ and one, shared defects are rare, the bridges are nearly independent, and the probability of at least one two-defect bridge is
\begin{equation}
P_2\simeq1-e^{-N_2}.
\label{eq:prob}
\end{equation}
In this exponential $e$ is the base of natural logarithms, not the gap. For $N_2\ll1$ the probability reduces to $N_2$. At fixed $A$, $d$ and $r$, $\ln[-\ln(1-P_2)]=\ln N_2$ rises with slope 2 against $\ln\rho$. The probability of a bridge of any length follows the same slope only as long as longer chains can be neglected.

\section{A worked case and random samples}

Take $d=1.6$~nm, $r=0.45$~nm, a square capacitor of side $10^4$~nm and $\rho=10^{-3}$~nm$^{-3}$, which is $10^{18}$~cm$^{-3}$. Then $e=1.8-1.6=0.2$~nm and $A=10^8$~nm$^2$. The leading term is
\begin{equation}
N_2\simeq\frac{2\pi}{3}(10^8)(0.45)(10^{-3})^2(0.2)^3=0.754 .
\end{equation}
The correction factor is $1-0.2/3.6=0.944$, so the full count is $N_2=0.712$. The leading term is too large by 6\% of the full value. Equation~\eqref{eq:prob} gives $P_2=0.51$: about half of such capacitors would contain a two-defect bridge. The second term of Eq.~\eqref{eq:var} is $9\times10^{-5}$, so shared defects hardly matter here.

Random samples with the same $d$ and $r$ test these statements. Ten laterally periodic layers of side 400~nm were filled at the much higher density 1~nm$^{-3}$, chosen to give many bridges. They held 11\,282 bridges, or 0.990 of the number from Eq.~\eqref{eq:full}. By Eq.~\eqref{eq:var} the standard error is about 1\%, so the full formula agrees. The leading term alone would be 7\% above the count.

The number of ordered pairs of bridges with a common lower defect came out at 0.87 of its predicted value. About 720 were expected, or 360 distinct pairs, whose counting scatter alone is about 5\%. The shortfall is thus more than two standard errors by that estimate. This sample supports the size of the shared-defect term but does not fix it closely.

For the probability, 2000 layers of side 200~nm at $\rho=0.05$~nm$^{-3}$ were drawn, which again makes $N_2=0.712$. The fraction without a two-defect bridge was 0.483, against $\exp(-0.712)=0.491$. The standard error is 0.011. This tests Eq.~\eqref{eq:prob} for pairs only. At this raised density three-defect chains outnumber pairs (about 1.0 per layer by the count of the next section), and the fraction of layers without a bridge of any length is only about 0.2.

\section{The limit in which pairs do not dominate}

As $d\to4r$ at fixed $\rho$, $N_2$ vanishes, but three-defect chains remain possible: their own threshold is at $6r$. Consider a middle defect at depth $z$ that touches neither electrode, so $r<z<d-r$. The volume available to a lower neighbour is
\begin{equation}
V(z)=\pi\int_{\max(0,\,z-2r)}^{r}\left[4r^2-(z-z')^2\right]dz' ,
\end{equation}
and by symmetry the upper neighbour has $V(d-z)$. The expected number of chains is
\begin{equation}
N_3=A\rho^3 I_3,\qquad I_3=\int_r^{d-r}V(z)\,V(d-z)\,dz .
\end{equation}
This includes chains whose two ends are also linked directly. It is therefore an upper count of the three-defect paths that are new.

For the worked case $I_3=0.207$~nm$^7$, so $N_3=10^8\times10^{-9}\times0.207=0.021$, which is 3\% of $N_2$. In two of the dense random layers the number of chains was 0.994 of the predicted one.

Longer chains can be bounded. A chain of $n$ defects starts at one of the $A\rho r$ defects in the lower layer, and each further member lies in a ball of volume $B=\tfrac{4\pi}{3}(2r)^3=3.05$~nm$^3$ about the previous one. The expected number is thus at most $A\rho r(\rho B)^{n-1}$. For $n=4$ this bound is $4.5\times10^4\times(3.05\times10^{-3})^3=1.3\times10^{-3}$, and each further defect lowers it by another factor of $3\times10^{-3}$. In this example pairs do control the bridging probability.

They lose control in two ways. At fixed $d$ and $r$, the ratio $N_3/N_2$ grows as $\rho$ and reaches one at $\rho=0.034$~nm$^{-3}$. At the example's density and radius, with $d$ raised towards $4r$, the counts become equal at $e=0.051$~nm. An estimate follows from the leading term of $N_2$ and the value $I_3=0.100$~nm$^7$ at $d=4r$:
\begin{equation}
e\simeq\left(\frac{3\rho I_3}{2\pi r}\right)^{1/3}=\left(\frac{1.00\times10^{-4}}{0.942}\right)^{1/3}\ \mathrm{nm}=0.047\ \mathrm{nm}.
\end{equation}
It falls slightly low mainly because $I_3$ grows as the layer becomes thinner. The cubic law is therefore the leading form of the pair count for $e\ll r$, but it describes the probability of a geometric bridge only if $e$ also stays well above this crossover.

\section{What the gap does to uncertainties}

The count depends on a small difference between two larger lengths. At fixed $d$, $A$ and $\rho$, $de/dr=4$, and the leading term gives
\begin{equation}
\frac{d\ln N_2}{d\ln r}=1+\frac{12r}{e}.
\end{equation}
For the example this is $1+27=28$. The change over a finite step is strongly nonlinear: a radius 5\% larger multiplies $N_2$ by 3.1, and one 5\% smaller multiplies it by 0.16.

Uneven thickness also matters. Suppose that $d$ varies slowly along the layer, over distances much larger than the lateral offset in a bridge, with mean fixed and standard deviation $\sigma\ll e$. For a symmetric distribution, $\langle(e+x)^3\rangle=e^3+3e\sigma^2$, so the leading count is multiplied by $1+3\sigma^2/e^2$. With $\sigma=0.05$~nm this is 1.19. Averaging the full formula over a Gaussian gives 1.18. Thin places gain more bridges than thick places lose.

Edges are harmless here. The largest lateral offset in a bridge is $[4r^2-(d-2r)^2]^{1/2}=0.57$~nm. Pairs can be lost at the edge only if the lower defect lies within this distance of it, which is a fraction of at most $4\times0.57/10^4=2.3\times10^{-4}$ of the area.

\section{Reading the model beside a real gate oxide}

The example has the scale of a thin SiO$_2$ gate oxide in a test capacitor of 10~$\mu$m side. Its thickness, radius and defect density are rough values, and the radius is an effective parameter, not a measured size of an atomic defect. The model also assumes that defects may sit at any depth. With a rough glass density of 2.2~g/cm$^3$, the mean spacing of SiO$_2$ units is 0.36~nm, larger than the gap of 0.2~nm. If the possible sites were ordered in flat layers parallel to the electrodes, only certain depths would be available and the continuum count could fail badly. In a disordered glass the sites are not confined to such planes, and a spacing larger than the gap does not by itself spoil the average count. The radius is a separate source of uncertainty: a change of 5\%, only 0.02~nm, already alters $N_2$ by a factor of three or more. The value 0.71 is thus a result of the model, not a prediction for a device.

Defects may also be correlated. If the density of pairs at separation $s$ is $\rho^2g(s)$, then $N_2$ is multiplied by the average of $g$ over the allowed pairs, whose separations run from $d-2r=0.70$~nm to $2r=0.90$~nm. An average above one raises the count, and an average below one lowers it. Bias and temperature do not appear explicitly in this count. They could enter through the defect density, its correlations and the effective radius, all of which the model takes as given.

The sharp link distance replaces a tunnelling rate that falls smoothly. For a square barrier of 3~eV and an effective mass of 0.4 electron masses, both rough, the decay constant is $\kappa=5.6$~nm$^{-1}$. Across the allowed separations the attenuation changes by $\exp(2\kappa e)=\exp(2.24)=9.4$. This is the ratio between the two extremes of the window. The fraction of bridges with separation below $s$ is about $[(s-0.70~\mathrm{nm})/e]^3$, so most lie near $2r$: the median is 0.86~nm, and the middle half, from 0.83 to 0.88~nm, spans a factor of about 1.8 in this attenuation.

A geometric bridge need not be visible as a step in current either. Compare direct tunnelling through the full thickness over the whole capacitor with one hop of length $2r$ over a section $\pi r^2$. With equal prefactors and no field, the ratio is
\begin{equation}
\frac{A}{\pi r^2}\,\exp[-2\kappa(d-2r)]\approx6\times10^4 .
\end{equation}
This crude estimate treats the hop as non-resonant tunnelling. Under that assumption it suggests that the background would hide the current of a single bridge on so large an area, unless the bridge sets off further local damage. If the two defect levels lie close to each other and to the Fermi energy, resonant transmission through the pair can lower the ratio by some three orders of magnitude, so the number depends on defect levels that the model does not contain. The model counts the places where a path exists. Whether such a path becomes a detected breakdown is a separate question of conduction and heating. The numerical output below lists the values used here.

\section*{Values computed for the example and the checks}
\begin{verbatim}
oxide thickness d = 1.60 nm
sphere radius r = 0.45 nm
gap e = 4r - d = 0.200 nm
capacitor side = 1.0e+04 nm, area A = 1.0e+08 nm^2
defect density rho = 1.0e-03 nm^-3 = 1.0e+18 cm^-3
leading pair volume per area = 7.53982e-03 nm^4
full pair volume per area = 7.12094e-03 nm^4
same from the definition on a grid = 7.12094e-03 nm^4
N2 leading = 0.7540 (number)
N2 full = 0.7121 (number)
full / leading = 0.9444 (ratio)
probability of a two-defect bridge = 0.5094
excess variance from shared defects = 9.01e-05 (number)
exponent of e from the grid = 2.9910
closed form / grid at d = 2.6 r = 1.0568 (ratio)
random samples: bridges counted = 11282
random / formula, pairs = 0.9902 (ratio)
random / formula, shared defects = 0.871 (ratio)
random / formula, three-defect chains = 0.9936 (ratio)
no-bridge fraction, random = 0.4830
no-bridge fraction, exp(-N2) = 0.4906
three-defect integral = 0.2066 nm^7
three-defect integral at d = 4r = 0.1004 nm^7
N3 = 0.0207 (number), N3/N2 = 0.0290 (ratio)
density where N3 = N2: 3.446e-02 nm^-3
gap e where N3 = N2 at the example density: 0.0514 nm
thickness spread (standard deviation) = 0.050 nm
N2 factor from spread = 1.1755 (ratio)
N2 factor from the rule 1 + 3 (spread/e)^2 = 1.1875 (ratio)
N2 factor for r larger by 5 percent = 3.129 (ratio)
N2 factor for r smaller by 5 percent = 0.162 (ratio)
rough SiO2 glass density = 2.2 g/cm^3
mean spacing of SiO2 units = 0.357 nm
bridge pair separation: 0.70 to 0.90 nm
largest lateral offset in a bridge = 0.566 nm
rough barrier = 3.0 eV, mass = 0.4 m_e
tunnelling decay constant kappa = 5.612 nm^-1
hop attenuation change across the window = 9.44 (ratio)
whole-area direct leak / one bridge, crude = 6.1e+04 (ratio)
\end{verbatim}
